**Time reversal and the donor doublet: a lattice test**

The program tests that a time-reversal-even donor potential leaves the lowest one-electron spin-valley doublet degenerate. In the four-state formula $E_\pm=e_0\pm\sqrt{|\mathbf w|^2+|\mathbf c|^2}$, $e_0$ is the mean energy, $\mathbf w$ describes valley mixing, and $\mathbf c$ contains the spin-orbit and spin-flip terms. The program asserts that the smooth donor has all eleven nontrivial point operations and that the full defect breaks each of them. Diagonalization of the full lattice gives a doublet splitting at rounding error, both for the chosen short-range defect and for one twice as strong. The program also asserts the closed formula for the projected Hamiltonian, the cancellation of the two second-order routes, and agreement within 15% with the full level shift for a weak defect. Two controls must split and do: a spinless donor by 47 meV, and a donor with a 10 meV on-site exchange term by 2.6 meV. The sizes printed for stray field and nuclear spin are rough estimates, not tests. The last two scales, for tunnelling and ionization, leave out the Coulomb tail of the donor potential and are not realistic sizes. With the tail, one electron shared by two smooth donors about 10 nm apart has a tunnelling energy of about 2 μeV, and an in-plane field of about 0.6 MV/cm already pulls the top of the barrier below the donor level.

## Numerical verification

```python
"""
Result under test: a time-reversal-even donor potential cannot split the lowest
one-electron spin-valley doublet, even if it has no spatial symmetry.
In the four-state space (valley K,K' times spin up,down) the levels are
    E = e0 -/+ sqrt(wx^2 + wy^2 + cx^2 + cy^2 + cz^2), each twofold,
for H = e0 + wx*tau_x + wy*tau_y + tau_z*(c . s).
tau: valley Pauli matrices, s: spin Pauli matrices, T = i tau_x s_y conjugation.
Host: honeycomb lattice model; orbital A carries the conduction edge, B the valence
edge. Energies in eV and lengths in nm unless a printed label says otherwise.
"""
import itertools
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.special import struve, y0
from scipy import constants as const

s0 = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
pauli = [s0, sx, sy, sz]

# Rough, round parameters of a WS2-like monolayer in a dielectric surrounding
lattice_a = 0.32
hopping = 1.5
half_mass_gap = 1.0
split_conduction = 0.030
split_valence = 0.40
screening_length = 4.0
kappa_env = 4.0
softening = 0.30
soc_A = split_conduction / (6 * np.sqrt(3))
soc_B = split_valence / (6 * np.sqrt(3))
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
hbar2_m0 = const.hbar**2 / (const.m_e * const.e) * 1e18      # eV nm^2


def site(L, sub, n1, n2):
    return 2 * ((n1 % L) * L + n2 % L) + sub


def assemble(L, terms):
    """Each term (i, j, M) is added together with its Hermitian conjugate."""
    i = np.array([t[0] for t in terms])[:, None, None]
    j = np.array([t[1] for t in terms])[:, None, None]
    m = np.array([t[2] for t in terms], dtype=complex)
    rows = 2 * i + np.array([[0, 0], [1, 1]])
    cols = 2 * j + np.array([[0, 1], [0, 1]])
    size = 4 * L * L
    half = sp.coo_matrix((m.ravel(), (rows.ravel(), cols.ravel())),
                         shape=(size, size)).tocsc()
    return (half + half.conj().T).tocsc()


def host(L, with_soc=True):
    terms = []
    for n1, n2 in itertools.product(range(L), repeat=2):
        a, b = site(L, 0, n1, n2), site(L, 1, n1, n2)
        terms += [(a, a, half_mass_gap * s0 / 2), (b, b, -half_mass_gap * s0 / 2)]
        for d1, d2 in [(0, 0), (-1, 0), (0, -1)]:
            terms.append((a, site(L, 1, n1 + d1, n2 + d2), hopping * s0))
        if with_soc:
            for d1, d2 in [(1, 0), (-1, 1), (0, -1)]:
                for sub, lam in [(0, soc_A), (1, soc_B)]:
                    terms.append((site(L, sub, n1 + d1, n2 + d2),
                                  site(L, sub, n1, n2), 1j * lam * sz))
    return assemble(L, terms)


def screened_attraction(L):
    """Thin-layer screened Coulomb potential of the nearest donor image."""
    n1, n2, sub = np.meshgrid(np.arange(L), np.arange(L), np.arange(2), indexing="ij")
    u, v = (n1 + sub / 3).ravel(), (n2 + sub / 3).ravel()
    r2 = np.full(u.size, np.inf)
    for m1, m2 in itertools.product([-1, 0, 1], repeat=2):
        p, q = u + m1 * L, v + m2 * L
        r2 = np.minimum(r2, lattice_a**2 * (p * p + q * q + p * q))
    x = kappa_env * np.sqrt(r2 + softening**2) / screening_length
    pot = -coulomb * np.pi / (2 * screening_length) * (struve(0, x) - y0(x))
    return sp.diags(np.repeat(pot, 2)).tocsc().astype(complex)


def short_range(L, spin_terms=True):
    """Irregular defect: unequal site energies and spin-flip bonds i n.s."""
    onsite = [(0, 0, 0, -0.40), (1, 0, 0, -0.20), (1, -1, 0, 0.10),
              (1, 0, -1, 0.05), (0, 1, 0, -0.15), (0, 0, 1, 0.10)]
    terms = [(site(L, q, a, b), site(L, q, a, b), e * s0 / 2) for q, a, b, e in onsite]
    if spin_terms:
        bonds = [(1, 0, (0.08, 0.03, 0.02)), (0, 1, (-0.02, 0.06, 0.01)),
                 (-1, 1, (0.05, -0.04, 0.03))]
        for a, b, n in bonds:
            terms.append((site(L, 0, a, b), site(L, 0, 0, 0),
                          1j * (n[0] * sx + n[1] * sy + n[2] * sz)))
    return assemble(L, terms)


def gap_levels(H, count, shift=0.4, block=4, steps=24):
    """Lowest levels above the valence band, by block Krylov shift-and-invert.
    The block start resolves degenerate levels."""
    n = H.shape[0]
    lu = splu((H - shift * sp.identity(n, format="csc")).tocsc(),
              permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.1,
              options=dict(SymmetricMode=True))
    rng = np.random.default_rng(1)
    q = np.linalg.qr(rng.normal(size=(n, block)) + 1j * rng.normal(size=(n, block)))[0]
    Q, S = q, None
    for step in range(steps):
        x = lu.solve(q)
        S = x.copy() if S is None else np.hstack([S, x])
        if step == steps - 1:
            break
        for _ in range(2):
            x = x - Q @ (Q.conj().T @ x)
        q = np.linalg.qr(x)[0]
        Q = np.hstack([Q, q])
    M = Q.conj().T @ S
    theta, c = np.linalg.eigh((M + M.conj().T) / 2)
    energy = shift + 1 / theta
    chosen = [k for k in np.argsort(energy) if energy[k] > -0.5][:count]
    V = np.linalg.qr(Q @ c[:, chosen])[0]
    h = V.conj().T @ (H @ V)
    e, u = np.linalg.eigh((h + h.conj().T) / 2)
    V = V @ u
    residual = np.linalg.norm(H @ V - V * e, axis=0)
    assert residual[:2].max() < 1e-6 and residual.max() < 1e-4, residual
    return e, V


def time_reverse(psi):
    p = psi.reshape(-1, 2).conj()
    return np.stack([p[:, 1], -p[:, 0]], axis=1).ravel()


def largest(M):
    return abs(M).max()


L = 21
H_host = host(L)
H_smooth = (H_host + screened_attraction(L)).tocsc()
W = short_range(L)
H_full = (H_smooth + W).tocsc()

# ---- host band edge and mass -------------------------------------------------
def conduction(kx, spin):
    t1, t2 = kx * lattice_a, kx * lattice_a / 2
    g = 2 * spin * (np.sin(t1) + np.sin(t2 - t1) - np.sin(t2))
    f = hopping * (1 + np.exp(-1j * t1) + np.exp(-1j * t2))
    return np.linalg.eigvalsh([[half_mass_gap + soc_A * g, f],
                               [np.conj(f), -half_mass_gap + soc_B * g]])

kK = -4 * np.pi / (3 * lattice_a)
edge = conduction(kK, -1)[1]
band_gap = edge - conduction(kK, 1)[0]
dk = 0.05
curvature = (conduction(kK + dk, -1)[1] + conduction(kK - dk, -1)[1] - 2 * edge) / dk**2
mass = hbar2_m0 / curvature
n1, n2 = np.meshgrid(np.arange(L), np.arange(L), indexing="ij")
wave = np.zeros((L, L, 2, 2), dtype=complex)
wave[:, :, 0, 1] = np.exp(2j * np.pi * (n1 - n2) / 3)
wave = wave.ravel()
assert np.abs(H_host @ wave - edge * wave).max() < 1e-10
assert abs(conduction(kK, 1)[1] - edge - split_conduction) < 1e-10

# ---- spatial symmetry: present in the smooth problem, absent with the defect ----
def operation(point_map, spin_matrix):
    perm = np.zeros(2 * L * L, dtype=int)
    for a, b, q in itertools.product(range(L), range(L), range(2)):
        x, y = point_map(3 * a + q, 3 * b + q)
        assert (x - q) % 3 == 0 and (y - q) % 3 == 0
        perm[site(L, q, a, b)] = site(L, q, (x - q) // 3, (y - q) // 3)
    P = sp.coo_matrix((np.ones(perm.size), (perm, np.arange(perm.size))))
    return sp.kron(P, spin_matrix, format="csc")

C3 = operation(lambda x, y: (-x - y, x), np.diag(np.exp([-1j * np.pi / 3, 1j * np.pi / 3])))
Mv = operation(lambda x, y: (y, x), 1j * (0.5 * sx - np.sqrt(3) / 2 * sy))
Mh = operation(lambda x, y: (x, y), 1j * sz)
one = sp.identity(4 * L * L, format="csc", dtype=complex)
kept, broken = [], []
for a, b, c in itertools.product(range(3), range(2), range(2)):
    if (a, b, c) == (0, 0, 0):
        continue
    G = [one, C3, C3 @ C3][a] @ [one, Mv][b] @ [one, Mh][c]
    kept.append(largest(G @ H_smooth @ G.conj().T - H_smooth))
    broken.append(largest(G @ H_full @ G.conj().T - H_full))
assert max(kept) < 1e-10 and min(broken) > 1e-3

# ---- the donor Hamiltonian is even under time reversal ---------------------------
flip = sp.kron(sp.identity(2 * L * L), 1j * sy, format="csc")
assert largest(flip @ H_full.conj() @ flip.conj().T - H_full) < 1e-12

# ---- full diagonalization ---------------------------------------------------------
e_full, v_full = gap_levels(H_full, 4)
doublet_split = e_full[1] - e_full[0]
assert doublet_split < 1e-9 and e_full[3] - e_full[2] < 1e-6
assert e_full[2] - e_full[0] > 1e-3 and e_full[0] < edge
partner = time_reverse(v_full[:, 0])
assert abs(np.linalg.norm(v_full[:, :2].conj().T @ partner) - 1) < 1e-8
e_double, _ = gap_levels((H_smooth + 2 * W).tocsc(), 2)
assert e_double[1] - e_double[0] < 1e-9
L_big = 24
e_big, _ = gap_levels((host(L_big) + screened_attraction(L_big)
                       + short_range(L_big)).tocsc(), 2)
cell_shift = e_big[0] - e_full[0]
assert abs(cell_shift) < 1e-3

# ---- four-state description built from the lattice states -----------------------
e_up, v_up = gap_levels(H_smooth[::2, ::2].tocsc(), 2)

def weight_in_K(v):
    power = (np.abs(np.fft.fft2(v.reshape(L, L, 2), axes=(0, 1)))**2).sum(axis=2)
    k = 2 * np.pi * np.arange(L) / L
    k1, k2 = np.meshgrid(k, k, indexing="ij")
    chirality = np.sin(k1) + np.sin(k2 - k1) - np.sin(k2)
    return power[chirality > 1e-9].sum() / power.sum()

purity_Kp, purity_K = 1 - weight_in_K(v_up[:, 0]), weight_in_K(v_up[:, 1])
assert min(purity_K, purity_Kp) > 0.95
K_up = np.zeros(4 * L * L, dtype=complex)
Kp_up = K_up.copy()
Kp_up[::2], K_up[::2] = v_up[:, 0], v_up[:, 1]
basis = np.stack([K_up, -time_reverse(Kp_up), Kp_up, -time_reverse(K_up)], axis=1)
h_smooth = basis.conj().T @ (H_smooth @ basis)
w_proj = basis.conj().T @ (W @ basis)
h4 = h_smooth + w_proj

products = {(i, j): np.kron(pauli[i], pauli[j]) for i in range(4) for j in range(4)}
U4 = np.kron(sx, 1j * sy)
even = [k for k, m in products.items()
        if np.allclose(U4 @ m.conj() @ U4.conj().T, m)]
assert set(even) == {(0, 0), (1, 0), (2, 0), (3, 1), (3, 2), (3, 3)}
for p, q in itertools.combinations([k for k in even if k != (0, 0)], 2):
    assert np.allclose(products[p] @ products[q] + products[q] @ products[p], 0)

def coefficients(h):
    return {k: np.trace(h @ m).real / 4 for k, m in products.items()}

def closed_levels(h):
    c = coefficients(h)
    root = np.sqrt(sum(c[k]**2 for k in even if k != (0, 0)))
    return c[0, 0] - root, c[0, 0] + root

coef = coefficients(h4)
odd_max = max(abs(coef[k]) for k in coef if k not in even)
assert odd_max < 1e-10
valley_mix = np.hypot(coef[1, 0], coef[2, 0])
spin_flip = np.hypot(coef[3, 1], coef[3, 2])
assert valley_mix > 1e-3 and spin_flip > 1e-4
low4, high4 = closed_levels(h4)
assert np.allclose(np.linalg.eigvalsh(h4), [low4, low4, high4, high4], atol=1e-9)

# Two second-order routes from K,down to K',up through the upper pair
spacing = (h4[0, 0] - h4[1, 1]).real
route_valley_first = -h4[2, 3] * h4[3, 1] / spacing
route_spin_first = -h4[2, 0] * h4[0, 1] / spacing
assert abs(route_valley_first) > 1e-5
assert abs(route_valley_first + route_spin_first) < 1e-9

# Weak defect: closed formula against full diagonalization
weak = 0.05
e_weak, _ = gap_levels((H_smooth + weak * W).tocsc(), 2)
shift_full = e_weak[0] - e_up[0]
shift_formula = closed_levels(h_smooth + weak * w_proj)[0] - e_up[0]
assert abs(shift_formula / shift_full - 1) < 0.15

# ---- controls that must split ------------------------------------------------------
H_spinless = (host(L, False) + screened_attraction(L) + short_range(L, False))[::2, ::2]
e_spinless, _ = gap_levels(H_spinless.tocsc(), 2)
spinless_split = e_spinless[1] - e_spinless[0]
assert spinless_split > 1e-3
exchange = 0.010
magnetic = []
for direction in (sz, sx):
    X = assemble(L, [(0, 0, exchange * direction / 2)])
    e_mag, _ = gap_levels((H_full + X).tocsc(), 2)
    amp = v_full[:2, :2]
    first_order = np.ptp(np.linalg.eigvalsh(exchange * amp.conj().T @ direction @ amp))
    magnetic.append((e_mag[1] - e_mag[0], first_order))
    assert magnetic[-1][0] > 1e-6
    assert abs(magnetic[-1][0] / first_order - 1) < 0.05

# ---- simple estimates for neglected effects ------------------------------------------------------
binding = edge - e_full[0]
decay = np.sqrt(2 * mass * binding / hbar2_m0)
site_probability = (np.abs(v_full[:2, :2])**2).sum() / 2
doublet_gap = e_full[2] - e_full[0]
mu_B = const.physical_constants["Bohr magneton"][0]
mu_N = const.physical_constants["nuclear magneton"][0]
a0 = const.physical_constants["Bohr radius"][0]
stray_field = 50e-6
zeeman = 2 * (1 + 1 / mass) * mu_B * stray_field / const.e
nuclear_g, inverse_cube = 1.3, 5.0
hyperfine = (const.mu_0 / (4 * np.pi) * 2 * mu_B * nuclear_g * mu_N
             * inverse_cube / a0**3 * site_probability / const.e)
donor_density = 1e12
donor_distance = 1e7 / np.sqrt(donor_density)
tunnelling = binding * np.exp(-decay * donor_distance)
kB = const.k / const.e
ionizing_field = binding * decay * 10

print(f"input lattice constant: {lattice_a:.2f} nm; hopping: {hopping:.2f} eV")
print(f"input half mass gap: {half_mass_gap:.2f} eV")
print(f"input spin splitting, conduction: {split_conduction*1e3:.0f} meV")
print(f"input spin splitting, valence: {split_valence*1e3:.0f} meV")
print(f"input screening length: {screening_length:.1f} nm; softening: {softening:.2f} nm")
print(f"input surrounding dielectric constant: {kappa_env:.1f}")
print(f"host band gap: {band_gap:.3f} eV; conduction edge: {edge:.3f} eV")
print(f"host lower conduction mass: {mass:.3f} m0")
print(f"point operations tested: {len(kept)}")
print(f"largest symmetry error without defect: {max(kept):.1e} eV")
print(f"smallest symmetry violation with defect: {min(broken):.3f} eV")
print(f"cell: {L} x {L}, width {L*lattice_a:.2f} nm")
print(f"smooth donor, lower doublet below edge: {(edge-e_up[0])*1e3:.2f} meV")
print(f"smooth donor, distance between doublets: {(e_up[1]-e_up[0])*1e3:.2f} meV")
print(f"valley purity of lower, upper spin-up state: {purity_Kp:.4f}, {purity_K:.4f}")
print(f"full donor, binding of lowest doublet: {binding*1e3:.2f} meV")
print(f"full donor, splitting inside lowest doublet: {doublet_split:.1e} eV")
print(f"full donor, distance between doublets: {doublet_gap*1e3:.2f} meV")
print(f"doubled defect, binding: {(edge-e_double[0])*1e3:.2f} meV")
print(f"doubled defect, splitting inside doublet: {e_double[1]-e_double[0]:.1e} eV")
print(f"level shift from cell {L} to {L_big}: {cell_shift*1e3:.4f} meV")
print(f"four-state e0 from edge: {(coef[0,0]-edge)*1e3:.2f} meV")
print(f"four-state valley mixing |w|: {valley_mix*1e3:.2f} meV")
print(f"four-state spin flip |c_perp|: {spin_flip*1e3:.2f} meV")
print(f"four-state c_z: {coef[3,3]*1e3:.2f} meV")
print(f"largest forbidden coefficient: {odd_max:.1e} eV")
print(f"four-state lower level from edge: {(low4-edge)*1e3:.2f} meV")
print(f"four-state distance between doublets: {(high4-low4)*1e3:.2f} meV")
print(f"size of each second-order route: {abs(route_valley_first)*1e3:.3f}, "
      f"{abs(route_spin_first)*1e3:.3f} meV")
print(f"size of their sum: {abs(route_valley_first+route_spin_first):.1e} eV")
print(f"weak defect (factor {weak}), shift by full solution: {shift_full*1e3:.3f} meV")
print(f"weak defect, shift by four-state formula: {shift_formula*1e3:.3f} meV")
print(f"spinless control, valley splitting: {spinless_split*1e3:.2f} meV")
print(f"magnetic control, exchange energy on donor site: {exchange*1e3:.0f} meV")
for name, (found, first) in zip(("out-of-plane", "in-plane"), magnetic):
    print(f"{name} moment, splitting: {found*1e3:.4f} meV; first order: {first*1e3:.4f} meV")
print(f"donor-site probability: {site_probability:.4f}; decay constant: {decay:.3f} 1/nm")
print(f"Zeeman upper estimate at {stray_field*1e6:.0f} uT: {zeeman*1e9:.2f} neV")
print(f"hyperfine inputs: nuclear g {nuclear_g:.1f}, <r^-3> {inverse_cube:.1f} a0^-3")
print(f"hyperfine rough size: {hyperfine*1e9:.1f} neV")
print(f"donor density: {donor_density:.0e} cm^-2; distance: {donor_distance:.1f} nm")
print(f"binding times exp(-decay*distance), no Coulomb tails: {tunnelling*1e9:.2g} neV")
for temperature in (4.2, 300.0):
    ratio = np.exp(-doublet_gap / (kB * temperature))
    print(f"upper/lower doublet occupation at {temperature:.1f} K: {ratio:.2e}")
print(f"field scale binding*decay/e, no Coulomb tail: {ionizing_field:.2f} MV/cm")
print("verified")
```

Running it gives:

```
input lattice constant: 0.32 nm; hopping: 1.50 eV
input half mass gap: 1.00 eV
input spin splitting, conduction: 30 meV
input spin splitting, valence: 400 meV
input screening length: 4.0 nm; softening: 0.30 nm
input surrounding dielectric constant: 4.0
host band gap: 1.785 eV; conduction edge: 0.985 eV
host lower conduction mass: 0.479 m0
point operations tested: 11
largest symmetry error without defect: 6.7e-16 eV
smallest symmetry violation with defect: 0.171 eV
cell: 21 x 21, width 6.72 nm
smooth donor, lower doublet below edge: 240.59 meV
smooth donor, distance between doublets: 42.11 meV
valley purity of lower, upper spin-up state: 0.9991, 0.9990
full donor, binding of lowest doublet: 283.03 meV
full donor, splitting inside lowest doublet: 6.7e-16 eV
full donor, distance between doublets: 75.11 meV
doubled defect, binding: 378.53 meV
doubled defect, splitting inside doublet: 3.3e-16 eV
level shift from cell 21 to 24: 0.1511 meV
four-state e0 from edge: -236.39 meV
four-state valley mixing |w|: 15.67 meV
four-state spin flip |c_perp|: 9.38 meV
four-state c_z: 25.26 meV
largest forbidden coefficient: 0.0e+00 eV
four-state lower level from edge: -267.56 meV
four-state distance between doublets: 62.34 meV
size of each second-order route: 2.908, 2.908 meV
size of their sum: 4.7e-18 eV
weak defect (factor 0.05), shift by full solution: -1.095 meV
weak defect, shift by four-state formula: -1.073 meV
spinless control, valley splitting: 47.27 meV
magnetic control, exchange energy on donor site: 10 meV
out-of-plane moment, splitting: 2.5787 meV; first order: 2.5787 meV
in-plane moment, splitting: 2.5787 meV; first order: 2.5787 meV
donor-site probability: 0.1289; decay constant: 1.887 1/nm
Zeeman upper estimate at 50 uT: 17.86 neV
hyperfine inputs: nuclear g 1.3, <r^-3> 5.0 a0^-3
hyperfine rough size: 330.7 neV
donor density: 1e+12 cm^-2; distance: 10.0 nm
binding times exp(-decay*distance), no Coulomb tails: 1.8 neV
upper/lower doublet occupation at 4.2 K: 7.44e-91
upper/lower doublet occupation at 300.0 K: 5.47e-02
field scale binding*decay/e, no Coulomb tail: 5.34 MV/cm
verified
```
